# Why odd interface phonons cannot scatter within a symmetric silicon film's subband: verification in Python

```python
"""
Result under test: in a mirror-symmetric film between identical polar oxides,
an interface phonon with odd potential has no intrasubband matrix element,
provided the valley axes are not tilted against the film normal.
The even phonon then carries the whole interface coupling within the ground
subband.

z: position across the film; L=2a: film thickness; q: in-plane wavevector.
The film has permittivity eps_s. The oxide has static and high-frequency
constants eps_0, eps_inf and one transverse resonance energy E_TO.
At an interface mode the oxide permittivity equals -x.
G: overlap of an electron density with the potential scaled to 1 at z=a.
M2: squared electron-phonon matrix element times film area.
Internal units are eV and nm. Finite elements impose no parity.
Material parameters are rough values for silicon and hafnium dioxide.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, solve
from scipy.optimize import brentq

H2M = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
COUL = const.e / const.epsilon_0 * 1e9
L, q, temperature = 5.0, 0.3, 300.0
a = L / 2
eps_s, eps_0, eps_inf, E_TO = 11.7, 22.0, 6.5, 0.012
m_long, m_trans = 0.92, 0.19
field = 0.005                 # V/nm
sheet_density = 0.01          # 1/nm^2
barrier, m_oxide = 2.0, 0.2
kT = const.k * temperature / const.e


def make_nodes(left, right, n_oxide=250, n_film=200):
    return np.concatenate((np.linspace(-a-left, -a, n_oxide+1)[:-1],
                           np.linspace(-a, a, n_film+1),
                           np.linspace(a, a+right, n_oxide+1)[1:]))


def inside(nodes):
    return np.abs((nodes[1:] + nodes[:-1]) / 2) < a


def matrix(nodes, stiffness, mass):
    """Linear-element matrix, with zero values at both outer ends."""
    h = np.diff(nodes)
    diagonal = stiffness / h + mass * h / 3
    off = -stiffness / h + mass * h / 6
    result = np.zeros((len(nodes), len(nodes)))
    i = np.arange(len(h))
    result[i, i] += diagonal
    result[i+1, i+1] += diagonal
    result[i, i+1] += off
    result[i+1, i] += off
    return result[1:-1, 1:-1]


def interface_modes(nodes):
    film = inside(nodes).astype(float)
    oxide = 1 - film
    S = matrix(nodes, film, film*q**2)
    T = matrix(nodes, oxide, oxide*q**2)
    mu, vectors = eigh(S, S+T)
    pick = (mu > 1e-6) & (mu < 1-1e-6)
    phi = vectors[:, pick]
    phi = phi / np.sqrt(np.sum(phi * (T @ phi), axis=0))
    return eps_s * mu[pick] / (1-mu[pick]), phi, S, T


def electron_states(nodes, potential=None, finite_barrier=False):
    film = inside(nodes)
    mid = (nodes[1:] + nodes[:-1]) / 2
    V = np.zeros(len(mid)) if potential is None else potential(mid)
    mass = np.full(len(mid), m_long)
    z = nodes[1:-1]
    keep = np.abs(z) < a - 1e-9
    if finite_barrier:
        V = V + barrier * (~film)
        mass[~film] = m_oxide
        keep[:] = True
    H = matrix(nodes, H2M/mass, V)
    N = matrix(nodes, np.zeros(len(mid)), np.ones(len(mid)))
    energies, part = eigh(H[np.ix_(keep, keep)], N[np.ix_(keep, keep)],
                          subset_by_index=[0, 3])
    states = np.zeros((len(z), 4))
    states[keep] = part
    return energies, states, N


def density(states, N, i, j):
    u, v = states[:, i], states[:, j]
    return (u * (N @ v) + v * (N @ u)) / 2


def mode_energy(x):
    return E_TO * np.sqrt((eps_0+x)/(eps_inf+x))


def fem_M2(rho, phi, x):
    E = mode_energy(x)
    slope = 2*E*(eps_0-eps_inf)*E_TO**2/(E_TO**2-E**2)**2
    return COUL * (rho @ phi)**2 / slope


def amplitude2(x, wavevector):
    return (COUL * mode_energy(x)/(4*wavevector)
            * (1/(eps_inf+x)-1/(eps_0+x)))


def G_even(wavevector):
    k = 2*np.pi/L
    return (np.tanh(wavevector*a)/(wavevector*a)
            * k**2/(wavevector**2+k**2))


# Phonon modes and electron states, both found without a parity condition.
nodes = make_nodes(30.0, 30.0)
z = nodes[1:-1]
edge = np.argmin(np.abs(z-a))
x, phi, S, T = interface_modes(nodes)
energies, states, N = electron_states(nodes)
assert len(x) == 2
x_exact = eps_s * np.array([np.tanh(q*a), 1/np.tanh(q*a)])
assert np.allclose(x, x_exact, rtol=1e-3)
for mode, sign in enumerate((1, -1)):
    error = np.max(np.abs(phi[::-1, mode]-sign*phi[:, mode]))
    assert error < 1e-8*np.max(np.abs(phi[:, mode]))
assert np.all(states[np.abs(z) < a-1e-9, 0]
              * states[np.argmin(np.abs(z)), 0] > 0)

G = np.zeros((2, 4, 4))
for mode in range(2):
    for i in range(4):
        for j in range(4):
            G[mode, i, j] = (density(states, N, i, j) @ phi[:, mode]
                             / phi[edge, mode])
for i in range(4):
    for j in range(4):
        forbidden = 1 if (i+j) % 2 == 0 else 0
        assert abs(G[forbidden, i, j]) < 1e-8
assert abs(G[1, 0, 1]) > 0.1

# Closed form factors against quadrature and finite elements.
psi1 = lambda s: np.sqrt(2/L)*np.cos(np.pi*s/L)
psi2 = lambda s: np.sqrt(2/L)*np.sin(2*np.pi*s/L)
even_quad = quad(lambda s: psi1(s)**2*np.cosh(q*s)/np.cosh(q*a), -a, a)[0]
odd_quad = quad(lambda s: psi1(s)*psi2(s)*np.sinh(q*s)/np.sinh(q*a),
                -a, a)[0]
k1, k3 = np.pi/L, 3*np.pi/L
G12 = 2*q/(L*np.tanh(q*a))*(1/(q*q+k1*k1)-1/(q*q+k3*k3))
assert np.isclose(G_even(q), even_quad, rtol=1e-9)
assert np.isclose(G12, odd_quad, rtol=1e-9)
assert np.isclose(G[0, 0, 0], G_even(q), rtol=1e-3)
assert np.isclose(abs(G[1, 0, 1]), G12, rtol=1e-3)

# Static electrostatics tests M2 divided by phonon energy. The slope of the
# oxide permittivity at the mode frequency tests the normalization of M2 itself.
M2 = amplitude2(x_exact, q)*np.array([G_even(q)**2, G12**2])
static_gain = []
for mode, pair in enumerate(((0, 0), (0, 1))):
    rho = density(states, N, *pair)
    interaction = [COUL*(rho @ solve(eps_s*S+eps*T, rho, assume_a='pos'))
                   for eps in (eps_inf, eps_0)]
    gain = interaction[0]-interaction[1]
    static_gain.append(gain)
    assert np.isclose(gain, 2*M2[mode]/mode_energy(x_exact[mode]), rtol=3e-3)
    assert np.isclose(fem_M2(rho, phi[:, mode], x[mode]), M2[mode], rtol=3e-3)


def redistribution(wavevector):
    single_G = quad(lambda s: psi1(s)**2*np.exp(-wavevector*(s+a)), -a, a)[0]
    separate = 4*amplitude2(eps_s, wavevector)*single_G**2
    even = amplitude2(eps_s*np.tanh(wavevector*a), wavevector)
    return even*G_even(wavevector)**2/separate


assert abs(redistribution(2.0)-1) < 1e-3

# A transverse field breaks electron parity.
E_field, s_field, _ = electron_states(nodes, lambda s: field*s)
rho_field = density(s_field, N, 0, 0)
G_field = abs(rho_field @ phi[:, 1]/phi[edge, 1])
gap = 3*np.pi**2*H2M/(m_long*L**2)
z12 = 16*L/(9*np.pi**2)
z12_quad = quad(lambda s: psi1(s)*s*psi2(s), -a, a)[0]
G_two_level = 2*field*z12*G12/gap
assert np.isclose(z12, z12_quad, rtol=1e-9)
assert np.isclose(energies[1]-energies[0], gap, rtol=1e-3)
assert np.isclose(G_field, G_two_level, rtol=0.05)
field_ratio = (fem_M2(rho_field, phi[:, 1], x[1])
               / fem_M2(rho_field, phi[:, 0], x[0]))

# Grounded gates: unequal oxide thicknesses break phonon parity.
gate_ratio = {}
for right in (5.0, 4.0, 2.0):
    mesh = make_nodes(5.0, right)
    xg, pg, _, _ = interface_modes(mesh)
    _, sg, Ng = electron_states(mesh)
    rho = density(sg, Ng, 0, 0)
    gate_ratio[right] = (fem_M2(rho, pg[:, 1], xg[1])
                         / fem_M2(rho, pg[:, 0], xg[0]))
    if right == 5.0:
        gate_mesh, gate_phi, hard_rho = mesh, pg, rho
assert gate_ratio[5.0] < 1e-14
assert gate_ratio[4.0] > 1e-4 and gate_ratio[2.0] > gate_ratio[4.0]

# A tilted valley, as in a (111) film, gives a k-dependent envelope phase.
# Here q lies along the in-plane projection of the valley axis. Other valleys
# and other directions of q give different form factors.
w_zz = (1/m_long+2/m_trans)/3
w_xz = np.sqrt(2)*(1/m_trans-1/m_long)/3
number = 300
step = L/(number+1)
grid = -a+step*np.arange(1, number+1)
second = (2*np.eye(number)-np.eye(number, k=1)-np.eye(number, k=-1))/step**2
first = (np.eye(number, k=1)-np.eye(number, k=-1))/(2*step)


def tilted_overlap(cross):
    ground = [eigh(H2M*(w_zz*second-2j*cross*k*first),
                   subset_by_index=[0, 0])[1][:, 0] for k in (0.0, q)]
    return abs(np.vdot(ground[0], ground[1]*np.sinh(q*grid)/np.sinh(q*a)))


G_tilted = tilted_overlap(w_xz)
phase = w_xz/w_zz*q
tilted_quad = quad(lambda s: psi1(s)**2*np.sin(phase*s)*np.sinh(q*s)
                   / np.sinh(q*a), -a, a)[0]
assert np.isclose(G_tilted, tilted_quad, rtol=2e-3)
assert tilted_overlap(0.0) < 1e-8

# Mirror-symmetric corrections: penetration and uniform-charge band bending.
_, soft_states, soft_N = electron_states(gate_mesh, finite_barrier=True)
soft_rho = density(soft_states, soft_N, 0, 0)
gate_z = gate_mesh[1:-1]
outside = np.sum(soft_rho[np.abs(gate_z) > a+1e-9])
soft_change = ((soft_rho @ gate_phi[:, 0])
               / (hard_rho @ gate_phi[:, 0]))**2-1
assert abs(soft_rho @ gate_phi[:, 1]) < 1e-8
bend = COUL*sheet_density/(2*eps_s*L)
_, bent_states, _ = electron_states(nodes, lambda s: -bend*s*s)
bent_rho = density(bent_states, N, 0, 0)
bent_change = ((bent_rho @ phi[:, 0]/phi[edge, 0])/G[0, 0, 0])**2-1
assert abs(bent_rho @ phi[:, 1]) < 1e-8

# Hard-wall subband filling with two normal valleys and four in-plane valleys.
# The 2 eV barrier would lower the in-plane valleys by about 17 meV and change
# the three printed shares to about 51%, 9% and 39%.
levels, weights = [], []
for mz, md, valleys in ((m_long, m_trans, 2),
                        (m_trans, np.sqrt(m_long*m_trans), 4)):
    for n in range(1, 7):
        levels.append(H2M*(n*np.pi/L)**2/mz)
        weights.append(valleys*md*kT/(2*np.pi*H2M))
levels, weights = np.array(levels), np.array(weights)
fill = lambda mu: weights*np.log1p(np.exp((mu-levels)/kT))
mu = brentq(lambda value: np.sum(fill(value))-sheet_density, -0.5, 0.5)
population = fill(mu)/sheet_density

E_modes = mode_energy(x_exact)
k_initial = np.sqrt(m_trans*kT/H2M)
k_final = np.sqrt(m_trans*(kT+E_modes[0])/H2M)
assert k_final-k_initial < q < k_final+k_initial
occupation = 1/np.expm1(E_modes[0]/kT)
q_screen = COUL*sheet_density/(2*eps_s*kT)

# Estimate of the neglected upper polar resonance, with the two resonances
# treated as decoupled. With both in one oxide permittivity, the M2 ratio is
# about 0.80, or 0.34 when weighted by 2N+1.
upper_TO, upper_inf = 0.048, 5.0
upper_E = upper_TO*np.sqrt((eps_inf+x_exact[0])/(upper_inf+x_exact[0]))
upper_M2 = (COUL*upper_E/(4*q)*(1/(upper_inf+x_exact[0])
            - 1/(eps_inf+x_exact[0]))*G_even(q)**2)
upper_ratio = upper_M2/M2[0]
thermal_ratio = upper_ratio*(1/np.tanh(upper_E/(2*kT))
                             * np.tanh(E_modes[0]/(2*kT)))
oxide_field = COUL*sheet_density/(2*eps_0)*10


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Film thickness", L, "nm")
show("In-plane wavevector q", q, "1/nm")
show("Temperature", temperature, "K")
show("Film permittivity", eps_s)
show("Oxide static permittivity", eps_0)
show("Oxide high-frequency permittivity", eps_inf)
show("Oxide transverse resonance", E_TO*1e3, "meV")
show("Mass across film", m_long, "electron masses")
show("In-plane mass", m_trans, "electron masses")
show("q times half-thickness", q*a)
show("Even mode x", x_exact[0])
show("Odd mode x", x_exact[1])
show("Even mode energy", E_modes[0]*1e3, "meV")
show("Odd mode energy", E_modes[1]*1e3, "meV")
show("Even ground-subband form factor", G_even(q))
show("Odd ground-subband form factor, numerical", abs(G[1, 0, 0]), digits=1)
show("Odd 1-to-2 form factor", G12)
show("Even intrasubband M2", M2[0]*1e6, "meV^2 nm^2")
show("Odd 1-to-2 M2", M2[1]*1e6, "meV^2 nm^2")
show("Static interaction change, ground density", static_gain[0], "eV nm^2")
show("Same change from even phonon", 2*M2[0]/E_modes[0], "eV nm^2")
show("Even M2 / two isolated interfaces, example q", redistribution(q))
show("Same ratio at q = 2/nm", redistribution(2.0), digits=6)
show("Subband gap E2-E1", gap*1e3, "meV")
show("Transverse field", field*10, "MV/cm")
show("Dipole length z12", z12, "nm")
show("Field-induced odd form factor, full", G_field)
show("Field-induced odd form factor, two-level", G_two_level)
show("Field case: odd/even M2", field_ratio)
show("Gated oxides 5 and 5 nm: odd/even M2", gate_ratio[5.0], digits=1)
show("Gated oxides 5 and 4 nm: lower/upper mode M2", gate_ratio[4.0])
show("Gated oxides 5 and 2 nm: lower/upper mode M2", gate_ratio[2.0])
show("(111) odd form factor, valley pair tilted along q", G_tilted)
show("Barrier height", barrier, "eV")
show("Oxide electron mass", m_oxide, "electron masses")
show("Probability in oxide", outside*100, "%", 3)
show("Penetration change of even M2", soft_change*100, "%", 3)
show("Sheet density", sheet_density*1e14, "1/cm^2")
show("Band bending, centre to edge", bend*a*a*1e3, "meV")
show("Bending change of even M2", bent_change*100, "%", 3)
show("Fermi level minus ground level, hard walls", (mu-levels[0])/kT, "kT")
show("Ground-subband population, hard walls", population[0]*100, "%", 3)
show("Second normal-valley subband population, hard walls", population[1]*100, "%", 3)
show("In-plane-valley population, hard walls", np.sum(population[6:])*100, "%", 3)
show("Smallest q for absorption at energy kT, fixed phonon energy", k_final-k_initial, "1/nm")
show("Largest q for absorption at energy kT, fixed phonon energy", k_final+k_initial, "1/nm")
show("Even phonon occupation", occupation)
show("Static screening wavevector estimate", q_screen, "1/nm")
show("Long-wavelength screening divisor 1+q_screen/q, thin sheet in bulk silicon", 1+q_screen/q)
show("Neglected upper transverse resonance", upper_TO*1e3, "meV")
show("Permittivity above upper resonance", upper_inf)
show("Upper/lower resonance even M2, decoupled resonances", upper_ratio)
show("Same ratio weighted by 2N+1", thermal_ratio)
show("Oxide field from symmetric gating", oxide_field, "MV/cm")
print("every check passed")
```

Printed output:

```
Film thickness: 5 nm
In-plane wavevector q: 0.3 1/nm
Temperature: 300 K
Film permittivity: 11.7
Oxide static permittivity: 22
Oxide high-frequency permittivity: 6.5
Oxide transverse resonance: 12 meV
Mass across film: 0.92 electron masses
In-plane mass: 0.19 electron masses
q times half-thickness: 0.75
Even mode x: 7.431
Odd mode x: 18.42
Even mode energy: 17.44 meV
Odd mode energy: 15.28 meV
Even ground-subband form factor: 0.8012
Odd ground-subband form factor, numerical: 2e-13
Odd 1-to-2 form factor: 0.3379
Even intrasubband M2: 6382 meV^2 nm^2
Odd 1-to-2 M2: 404.8 meV^2 nm^2
Static interaction change, ground density: 0.7318 eV nm^2
Same change from even phonon: 0.7319 eV nm^2
Even M2 / two isolated interfaces, example q: 1.068
Same ratio at q = 2/nm: 1.00001
Subband gap E2-E1: 49.05 meV
Transverse field: 0.05 MV/cm
Dipole length z12: 0.9006 nm
Field-induced odd form factor, full: 0.06158
Field-induced odd form factor, two-level: 0.06204
Field case: odd/even M2: 0.002104
Gated oxides 5 and 5 nm: odd/even M2: 5e-26
Gated oxides 5 and 4 nm: lower/upper mode M2: 0.001788
Gated oxides 5 and 2 nm: lower/upper mode M2: 0.06667
(111) odd form factor, valley pair tilted along q: 0.04646
Barrier height: 2 eV
Oxide electron mass: 0.2 electron masses
Probability in oxide: 0.0192 %
Penetration change of even M2: 0.405 %
Sheet density: 1e+12 1/cm^2
Band bending, centre to edge: 9.666 meV
Bending change of even M2: 0.196 %
Fermi level minus ground level, hard walls: -1.793 kT
Ground-subband population, hard walls: 63.2 %
Second normal-valley subband population, hard walls: 10.1 %
In-plane-valley population, hard walls: 26.3 %
Smallest q for absorption at energy kT, fixed phonon energy: 0.1056 1/nm
Largest q for absorption at energy kT, fixed phonon energy: 0.8237 1/nm
Even phonon occupation: 1.038
Static screening wavevector estimate: 0.2991 1/nm
Long-wavelength screening divisor 1+q_screen/q, thin sheet in bulk silicon: 1.997
Neglected upper transverse resonance: 48 meV
Permittivity above upper resonance: 5
Upper/lower resonance even M2, decoupled resonances: 0.6675
Same ratio weighted by 2N+1: 0.2877
Oxide field from symmetric gating: 0.04113 MV/cm
every check passed
```
